\section*{Third-order alloy scattering and the asymmetry between compositions x and 1−x}

\section{One foreign atom}

Take a crystal of $N$ equivalent sites, all occupied by atom A, with one orbital per site and band energies $\varepsilon_{\mathbf k}$. Replace the atom on one site by B. The site energy there changes by $D=U_B-U_A$, and nothing else changes. The band enters through the site Green function
\begin{equation}
F(E)=\frac1N\sum_{\mathbf k}\frac{1}{E-\varepsilon_{\mathbf k}+i0}
=R(E)-i\pi\rho(E),\qquad
R(E)=\mathcal P\!\int\!\frac{\rho(\varepsilon)\,d\varepsilon}{E-\varepsilon},
\label{eq:F}
\end{equation}
where $\rho$ is the density of states per site for one spin. One spin is counted because the scattering conserves spin.

An electron may be scattered by the foreign site once, twice, and so on, with a factor $F$ for each return:
\begin{equation}
t=D+DFD+DFDFD+\dots=\frac{D}{1-DF}.
\label{eq:t}
\end{equation}
The matrix element between Bloch states has magnitude $|t|/N$. For $xN$ independent foreign atoms with $x\ll1$, the golden rule with $t$ in place of the bare potential gives
\begin{equation}
\frac1\tau=\frac{2\pi}{\hbar}\,xN\sum_{\mathbf k'}\frac{|t|^2}{N^2}\,
\delta(E-\varepsilon_{\mathbf k'})
=\frac{2\pi}{\hbar}\,x\rho|t|^2,\qquad
|t|^2=D^2\left[1+2DR+O(D^2)\right].
\label{eq:dilute}
\end{equation}
The last form follows from $|1-DF|^{-2}=(1-2DR+D^2|F|^2)^{-1}$.

At the other end of the composition range, a few A atoms sit in a B crystal. If the band keeps its shape, the one change is $D\to-D$, and the bracket becomes $1-2DR$. The Born term $D^2$ cannot tell these cases apart; the next term can. At the bottom edge of a three-dimensional band $\rho$ vanishes and all other levels lie above $E$, so $R<0$ there and, by continuity, just above the edge. The electron's amplitude on the foreign site is multiplied by $1/(1-DF)\simeq1+DF$, whose real part exceeds one for an attractive atom ($D<0$) and is below one for a repulsive atom. Attractive impurities therefore scatter more strongly than repulsive ones of equal $|D|$.

\section{The random alloy}

Let each site independently hold B with probability $x$ and A with probability $1-x$. The virtual crystal has the mean site energy, and energies are measured in its band. The deviations from the mean are
\begin{equation}
u_B=(1-x)D,\qquad u_A=-xD .
\end{equation}
Their first three moments are
\begin{align}
\langle u\rangle&=x(1-x)D-(1-x)xD=0,\\
\kappa_2=\langle u^2\rangle&=x(1-x)^2D^2+(1-x)x^2D^2=x(1-x)D^2,\\
\kappa_3=\langle u^3\rangle&=x(1-x)^3D^3-(1-x)x^3D^3\nonumber\\
&=x(1-x)\left[(1-x)^2-x^2\right]D^3=x(1-x)(1-2x)D^3 .
\end{align}
The third moment measures skewness: the minority species deviates further from the mean than the majority species does.

With $V=\sum_i u_i|i\rangle\langle i|$ and $G_0$ the virtual-crystal Green function, the averaged Green function and its Dyson series are
\begin{align}
\bar G&=G_0+G_0\langle VG_0V\rangle G_0
+G_0\langle VG_0VG_0V\rangle G_0+\dots,\\
\bar G&=G_0+G_0\Sigma G_0+G_0\Sigma G_0\Sigma G_0+\dots .
\end{align}
The term linear in $V$ is absent because $\langle V\rangle=0$. Hence $\Sigma$ starts at second order, $\Sigma G_0\Sigma$ starts at fourth, and the two series can be matched directly through third order. If any site appears just once in a product of $u$'s, independence gives a factor $\langle u\rangle=0$. Thus $\langle u_iu_j\rangle=\kappa_2\delta_{ij}$, and $\langle u_iu_lu_j\rangle=\kappa_3$ if $i=l=j$ and zero otherwise. Since $(G_0)_{ii}=F$,
\begin{equation}
\Sigma_{ij}=\delta_{ij}\left(\kappa_2F+\kappa_3F^2\right)+O(D^4).
\label{eq:sigma}
\end{equation}
The self-energy is diagonal in site and equal on every site, so it does not depend on wave vector at this order.

\subsection{Which energy to insert}

The real part of $\Sigma$ shifts the band edge, and close to the edge this shift can exceed the kinetic energy. The argument of $F$ must therefore be chosen with care. Some higher-order terms merely insert $\Sigma$ into the internal lines of lower-order ones. Summing them replaces $F(z)$ in Eq.~\eqref{eq:sigma} by $\bar G_{ii}=F(z-\Sigma)$, a change of order $D^4$ in $\Sigma$. A state of wave vector $\mathbf k$ has total energy $\varepsilon_{\mathbf k}+\mathrm{Re}\,\Sigma$. At that energy the argument $z-\Sigma$ is $\varepsilon_{\mathbf k}+i|\mathrm{Im}\,\Sigma|$, and
\begin{equation}
F(z-\Sigma)\simeq F(\varepsilon_{\mathbf k}+i0)\quad\text{if}\quad
|\mathrm{Im}\,\Sigma|\ll\varepsilon_{\mathbf k}.
\end{equation}
So $E$ below is the band energy at fixed wave vector, counted from the shifted edge, and the shift must not be added again. The pole weight differs from one by a relative amount of order $\kappa_2F'$, so any effect on the rate lies beyond third order in $D$.

\subsection{The rate}

From $F^2=R^2-\pi^2\rho^2-2i\pi\rho R$,
\begin{equation}
\mathrm{Im}\,\Sigma=-\pi\rho\kappa_2-2\pi\rho R\,\kappa_3 .
\end{equation}
The amplitude decays as $e^{-|\mathrm{Im}\Sigma|t/\hbar}$ and the probability at twice that rate. Hence $1/\tau=-2\,\mathrm{Im}\,\Sigma/\hbar$, or
\begin{equation}
\boxed{\frac1\tau=\frac{2\pi}{\hbar}\rho(E)D^2x(1-x)
\left[1+2(1-2x)D\,R(E)\right]}
\label{eq:rate}
\end{equation}
through third order in $D$. For $x\to0$ this returns Eq.~\eqref{eq:dilute}.

For mobility the angular distribution also matters. For $\mathbf k'\ne\mathbf k$, the mean square of $T=V+VG_0V+\dots$ is
\begin{align}
\langle|T_{\mathbf k'\mathbf k}|^2\rangle
&=\langle|V_{\mathbf k'\mathbf k}|^2\rangle
+2\,\mathrm{Re}\,\langle V_{\mathbf k'\mathbf k}^*
(VG_0V)_{\mathbf k'\mathbf k}\rangle+\dots\nonumber\\
&=\frac{\kappa_2}{N}+\frac{2}{N^2}\,\mathrm{Re}\sum_i\kappa_3F+\dots
=\frac{\kappa_2+2\kappa_3R}{N}+\dots .
\end{align}
The phase factors cancel because all three $u$'s belong to one site. Scattering is thus isotropic at this order. Because $\varepsilon_{\mathbf k}=\varepsilon_{-\mathbf k}$, the final velocity averages to zero over the energy surface, and the momentum relaxation time equals $\tau$.

\section{What breaks the symmetry}

Exchanging the names A and B leaves the alloy unchanged. It sends $x\to1-x$ and $D\to-D$, so
\begin{equation}
\Sigma(x,D)=\Sigma(1-x,-D).
\end{equation}
If $c_n(x)$ is the coefficient of $D^n$, then $c_n(1-x)=(-1)^nc_n(x)$. Even orders are symmetric about $x=1/2$ and odd orders antisymmetric. The cubic term is the lowest odd one.

The factor $x(1-x)(1-2x)$ does not by itself break the symmetry of the rate; $R\ne0$ is also needed. At the centre of a band with $\rho(\varepsilon)=\rho(-\varepsilon)$, the integrand of $R(0)$ is odd and $R=0$. The cubic self-energy is then real, $-\kappa_3\pi^2\rho^2$, and shifts levels without damping them. The Born symmetry has a condition too: the band, cell volume and $|D|$ must be the same at both compositions.

The cubic term also moves the composition of strongest scattering. Put $s=1-2x$ and $c=DR$, so that the rate is proportional to $(1-s^2)(1+2cs)$. Setting the derivative to zero gives
\begin{equation}
-2s(1+2cs)+2c(1-s^2)=0\;\Rightarrow\; s=c-3cs^2\simeq c,
\qquad x_{\max}\simeq\tfrac12-\tfrac12DR .
\end{equation}

\section{A value for $R$ near the band edge}

The edge mass fixes $\rho$ near the edge but not $R$, which collects levels from the whole band. A simple model uses the dispersion $E(1+\alpha E)=\hbar^2k^2/2m$ inside a sphere holding one state per site and spin. With cell volume $\Omega$,
\begin{equation}
k_D=\left(\frac{6\pi^2}{\Omega}\right)^{1/3},\qquad
E_D=\frac{\hbar^2k_D^2}{2m},\qquad
R(0)=-3\int_0^1\frac{y^2\,dy}{E(y)},\quad y=\frac{k}{k_D}.
\end{equation}
The dispersion gives $1/E=(1+\alpha E)/(E_Dy^2)$, and its positive root gives $1+\alpha E=\frac12[1+\sqrt{1+b^2y^2}]$ with $b^2=4\alpha E_D$. The factors $y^2$ cancel:
\begin{align}
R(0)&=-\frac{3}{2E_D}\int_0^1\left[1+\sqrt{1+b^2y^2}\right]dy\nonumber\\
&=-\frac{3}{2E_D}\left\{1+\frac12\left[\sqrt{1+b^2}
+\frac{\operatorname{arsinh}b}{b}\right]\right\}.
\label{eq:R0}
\end{align}
For $b\ll1$ this is the parabolic value $-3/E_D$. For $b\gg1$ it tends to $-\frac32\sqrt{\alpha/E_D}$, which is $-3/2$ divided by the energy of the band top in the same limit.

\section{Mobility}

For nondegenerate carriers in a low field, the Boltzmann equation gives $\mu=(e/kT)\langle v_x^2\tau\rangle$, with a thermal average over states. Near a parabolic edge $v_x^2$ averages to $2E/3m$ over angle, and
\begin{equation}
\rho=\frac{\Omega(2m)^{3/2}\sqrt E}{4\pi^2\hbar^3},\qquad
\tau_{\rm Born}=\frac{\hbar}{2\pi\kappa_2\rho}
=\frac{2\pi\hbar^4}{\kappa_2\Omega(2m)^{3/2}\sqrt E}
\equiv\frac{A}{\sqrt E}.
\end{equation}
The average is weighted by $\sqrt E\,e^{-E/kT}$:
\begin{align}
\mu_{\rm Born}&=\frac{2e}{3mkT}\,
\frac{A\int_0^\infty E\,e^{-E/kT}dE}{\int_0^\infty\sqrt E\,e^{-E/kT}dE}
=\frac{2e}{3mkT}\,\frac{A(kT)^2}{\frac{\sqrt\pi}{2}(kT)^{3/2}}\nonumber\\
&=\frac{4eA}{3\sqrt\pi\,m\sqrt{kT}}
=\frac{2\sqrt{2\pi}}{3}\,
\frac{e\hbar^4}{\kappa_2\Omega m^{5/2}\sqrt{kT}} .
\end{align}
If $R$ varies little over thermal energies, the bracket in Eq.~\eqref{eq:rate} is a constant:
\begin{equation}
\mu=\frac{\mu_{\rm Born}}{1+2(1-2x)D\,R(0)} .
\label{eq:mu}
\end{equation}

\section{Worked example}

The parameters are rough values in the regime of InGaAs, with $x$ the indium fraction on the cation sites: $m=0.04\,m_e$, lattice constant 0.58 nm, $D=-0.5$ eV, $\alpha=1.2$ eV$^{-1}$ and $T=77$ K. The compositions 0.25 and 0.75 are compared with all of these held fixed. The sign of $D$ is an assumption: the Born rate depends on $D^2$ alone, and the opposite sign exchanges the results for the two compositions. In the real alloy $D$ is an effective potential. The free-atom valence $s$ level of In lies above that of Ga, and much of the lowering of the conduction edge comes from changes in hopping between sites, which this site-energy model leaves out.

The cell volume is $0.58^3/4=0.0488$ nm$^3$, so $k_D=10.67$ nm$^{-1}$, $E_D=108.4$ eV and $b=22.8$. Equation~\eqref{eq:R0} gives
\begin{equation}
R(0)=-\frac{1.5}{108.4}\,(1+11.50)=-0.173\ \text{eV}^{-1}.
\end{equation}
At $E=kT=6.64$ meV, numerical principal-value integration changes $R$ by 0.2\%, so Eq.~\eqref{eq:mu} applies. Both compositions have $\kappa_2=0.1875\times0.25=0.0469$ eV$^2$. With $\rho(kT)=1.10\times10^{-4}$ eV$^{-1}$ from the nonparabolic dispersion, the Born rate is $4.94\times10^{10}$ s$^{-1}$ at both. The cubic factors are
\begin{equation}
1\pm2(0.5)(0.5)(0.173)=1.0865\ (x=0.25),\quad 0.9135\ (x=0.75),
\end{equation}
and the rates become $5.37\times10^{10}$ and $4.51\times10^{10}$ s$^{-1}$, a ratio of 1.19. The alloy-limited mobility is $6.8\times10^5$ cm$^2$/Vs in the Born approximation, $6.3\times10^5$ at $x=0.25$ and $7.5\times10^5$ at $x=0.75$.

\subsection{Repeated scattering on one site}

The coherent-potential approximation (CPA) sums repeated scattering on one site in a self-consistent medium. It requires the mean site $T$ matrix to vanish. With $a=u_B-\Sigma$ and $b'=u_A-\Sigma$,
\begin{equation}
\frac{xa}{1-aF}+\frac{(1-x)b'}{1-b'F}=0
\;\Rightarrow\; xa+(1-x)b'-ab'F=0 .
\end{equation}
The first two terms sum to $-\Sigma$. Since $-u_Au_B=\kappa_2$ and $u_A+u_B=(1-2x)D$,
\begin{equation}
\Sigma=\kappa_2F+(1-2x)DF\,\Sigma-F\Sigma^2 .
\label{eq:cpa}
\end{equation}
One iteration reproduces Eq.~\eqref{eq:sigma}. In code, with $F$ evaluated at a band energy of the virtual crystal and $|DF|<1$, take the root that tends to $\kappa_2F$ for small $D$. If $F$ is instead the self-consistent $\bar G_{ii}$ at a given total energy, this rule can fail once the band has split: in the gap $F$ can be small while $\Sigma$ is the large root, near $-1/F$ at $x=1/2$. For a dilute, strongly attractive atom with $DR>1$, following that root can lead to the impurity band instead of the scattered host state. With $F$ at $E=kT$, the numerical root gives a rate ratio of 1.188, against 1.189 at third order. Keeping $i|\mathrm{Im}\,\Sigma|$ in the argument of $F$ raises the CPA ratio by 0.0004, to 1.189. The CPA maximum lies at $x=0.457$, as does the estimate $\tfrac12-\tfrac12DR$; the exact maximum of Eq.~\eqref{eq:rate} lies at $x=0.458$. In the dilute limit the rate is 1.20 times the Born value, against 1.17 at third order; the difference comes from the higher terms of Eq.~\eqref{eq:t}.

The CPA omits crossed terms in which two sites alternate. Their lowest contribution is $\kappa_2^2(G_0)_{ij}^3$. At separations far below a wavelength, $\mathrm{Im}(G_0)_{ij}\approx\mathrm{Im}\,F$ is small beside the real part, so $\mathrm{Im}[(G_0)_{ij}^3]\approx3(G_0)_{ij}^2\,\mathrm{Im}\,F$. If this form is used at all separations, then, because $\sum_j(G_0)_{ij}(G_0)_{ji}=-F'$, the damping from these terms, relative to the Born term $\kappa_2\,\mathrm{Im}\,F$, is estimated as $3\kappa_2|F'(kT)|\approx0.7\%$. The sum includes $j=i$, which is not a crossed term, so this is an order of magnitude, not a bound. The contribution is even in $D$ and so does not mimic the asymmetry.

\section{Use for real alloys}

In a real InGaAs series the mass changes with composition. Linear interpolation between rough end values of 0.067 and 0.024 $m_e$ gives 0.056 and 0.035 $m_e$ at the two compositions. Through $m^{-5/2}$ alone, the Born mobility at $x=0.75$ is then 3.3 times that at $x=0.25$, far more than the cubic factor of 1.19. Other mechanisms also intrude. Golden-rule estimates at $E=kT$ give $3.7\times10^{11}$ s$^{-1}$ for momentum relaxation by $10^{15}$ cm$^{-3}$ ionized impurities with Debye screening, about seven times the alloy rate at that energy. This rate falls steeply with energy, so the thermal average weakens the contrast: the impurity-limited mobility is about $4.2\times10^5$ cm$^2$/Vs, two thirds of the alloy-limited value at $x=0.25$. The wave number times the donor Bohr radius is only 1.5 here, so the golden rule is a rough guide for these impurities. Polar-phonon absorption (model inputs: a 34 meV phonon, and static and high-frequency permittivities set to 13.9 and 11.6) gives $3.4\times10^{10}$ s$^{-1}$ at 77 K and $2.0\times10^{12}$ s$^{-1}$ at 300 K. The mobilities above are therefore one contribution, not predictions of the total, and a raw mobility ratio does not isolate the cubic term.

The value of $R$ depends strongly on the band model. Equation~\eqref{eq:R0} extends an edge dispersion to a band top at 9.1 eV. A parabola carried to the zone boundary would give $-0.028$ eV$^{-1}$ and a factor of 1.014 at $x=0.25$. Suppose 30\% of the site weight is moved to bonding levels 7 eV below the edge, taken evenly from the band except for a narrow region at the edge, so that $D$ and the edge density of states are unchanged. This gives approximately $0.7(-0.173)+0.3/7=-0.078$ eV$^{-1}$ and a factor of 1.04. These two changes shrink $|R|$, but a real band can also enlarge it. For quantitative use, $R$ should come from the density of states of the full band structure projected on the site orbital. If the edge state has weight $w<1$ on that orbital and $D$ is the potential seen by the edge state ($w$ times the orbital shift), then $R/w$ replaces $R$ in the bracket, while $\rho$ in the prefactor remains the full edge density of states. A nearest-neighbour $sp^3s^*$ tight-binding virtual crystal gives $w\approx0.7$ and $R/w$ of roughly $-0.5$ eV$^{-1}$ at $x=0.25$ and $-0.25$ eV$^{-1}$ at $x=0.75$, larger than the model value and different at the two compositions.

Further conditions for use are these.
\begin{itemize}
\item The expansion needs $|DF|\ll1$. A negative bracket in Eq.~\eqref{eq:rate} shows that it has failed; Eq.~\eqref{eq:cpa} is then the better starting point.
\item The edge shift $\kappa_2R(0)=-8.1$ meV exceeds $kT$ here, so energies must be counted from the shifted edge. At $x=0.25$ the level half-width is 0.3\% of $kT$.
\item Nonparabolicity lowers the Born mobility by 7\%, by numerical integration of the same thermal average. At $10^{15}$ cm$^{-3}$ the carrier density is 4\% of the effective density of states, so degeneracy is weak.
\item The drift velocity $\mu F_{\rm el}$ would reach the thermal speed $\sqrt{3kT/m}$ at $F_{\rm el}=47$ V/cm for $x=0.25$ if alloy scattering acted alone. A transistor channel with 0.5 V across 100 nm has $5\times10^4$ V/cm, where a low-field mobility does not describe transport.
\item Clustering or ordering correlates different sites. Terms with unequal site indices then survive, and Eq.~\eqref{eq:sigma} no longer holds.
\end{itemize}
